# Why the pressure peak lags the desorption-rate peak in a pumped chamber: verification in Python

```python
"""
Result under test: in a pumped chamber the net desorption rate is
    R = V/(kB*Tg) * (dP/dt + P/tau),   tau = V/S,
and for a smooth single-peaked R the pressure maximum follows the rate maximum.
P: excess pressure over the base, V: chamber volume, S: pumping speed,
Tg: gas temperature, R: molecules per second leaving the sample (net).
Adsorbate: rate = nu*exp(-E/(kB*T))*coverage on a linear temperature ramp.
Gas in the chamber is counted in monolayers (ML) of the sample, so that
d(gas)/dt = rate - gas/tau; 'torr_per_ml' converts it to pressure.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import odeint, cumulative_trapezoid, trapezoid
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq

KB_EV = const.k / const.e
LITRE = 1e-3
energy, prefactor, coverage0 = 1.30, 1e13, 0.10      # eV, 1/s, ML
site_density, sample_area = 1.5e19, 0.5e-4           # 1/m^2, m^2
volume, speed = 100 * LITRE, 100 * LITRE             # m^3, m^3/s
gas_temp, mass = 300.0, 28.010 * const.atomic_mass   # K, kg (CO)
ramp, T_start, T_end, points = 10.0, 300.0, 800.0, 5001
base_torr, tau_detector = 1e-10, 0.1                 # Torr, s
tau0 = volume / speed
mean_speed = np.sqrt(8 * const.k * gas_temp / (np.pi * mass))
torr_per_ml = (site_density * sample_area * const.k * gas_temp
               / volume / const.torr)


def simulate(heating=ramp, tau=tau0, order=1, repulsion=0.0,
             sample_pump=0.0, background=0.0):
    """Return time, gross desorption rate, gas, detector signal and coverage."""
    t = np.linspace(0, (T_end - T_start) / heating, points)

    def gross(time, cov):
        T = T_start + heating * time
        barrier = energy - repulsion * cov
        return prefactor * np.exp(-barrier / (KB_EV * T)) * cov**order

    def rhs(time, y):
        cov, gas, signal = y
        net = gross(time, cov) - sample_pump * gas
        return [-net, net + background - gas / tau,
                (gas - signal) / tau_detector]

    start = [coverage0, background * tau, background * tau]
    y = odeint(rhs, start, t, tfirst=True, rtol=1e-10, atol=1e-14,
               hmax=2 / heating, mxstep=5000)
    return t, gross(t, y[:, 0]), y[:, 1], y[:, 2], y[:, 0]


def peak_time(t, y):
    """Maximum located by the zero of a local spline derivative."""
    i = int(np.argmax(y))
    part = slice(max(i - 15, 0), i + 16)
    roots = CubicSpline(t[part], y[part]).derivative().roots(extrapolate=False)
    return roots[np.argmin(abs(roots - t[i]))]


def width(t, y):
    """Full width at half maximum."""
    i, half = int(np.argmax(y)), y.max() / 2
    left = np.interp(half, y[:i + 1], t[:i + 1])
    right = np.interp(-half, -y[i:], t[i:])
    return right - left


def convolve(t, rate, tau):
    """Gas content as the memory integral over all earlier desorption."""
    return np.exp(-t / tau) * cumulative_trapezoid(
        rate * np.exp(t / tau), t, initial=0)


def recover(t, gas, tau):
    """Rate obtained from the pressure curve and a known tau."""
    return CubicSpline(t, gas)(t, 1) + gas / tau


t, rate, gas, signal, cov = simulate()
t_rate, t_gas = peak_time(t, rate), peak_time(t, gas)
delay = t_gas - t_rate
T_rate, T_gas = T_start + ramp * t_rate, T_start + ramp * t_gas

# Ballistic molecules in a spherical chamber: after diffuse (cosine) emission
# the next wall hit is uniform over the sphere; a hit on the opening is final.
rng = np.random.default_rng(12)
radius = (3 * volume / (4 * np.pi)) ** (1 / 3)
wall_area = 4 * np.pi * radius**2
opening = speed / (mean_speed / 4)
hit_chance = opening / wall_area
n_mol = 20000
clock, finished = np.zeros(n_mol), []
thermal = np.sqrt(2 * const.k * gas_temp / mass)
while clock.size:
    chord = 2 * radius * np.sqrt(rng.random(clock.size))
    velocity = thermal * np.sqrt(rng.standard_gamma(2.0, clock.size))
    clock += chord / velocity
    gone = rng.random(clock.size) < hit_chance
    if gone.any():
        finished.append(clock[gone])
        clock = clock[~gone]
stay = np.concatenate(finished)
assert abs(stay.mean() / tau0 - 1) < 0.03
assert abs(stay.std() / stay.mean() - 1) < 0.05
assert abs(np.mean(stay > tau0) - np.exp(-1)) < 0.015

# Molecule counts: desorbed = stored + pumped, with pumped = integral N/tau.
desorbed_fraction = np.maximum.accumulate(1 - cov / coverage0)
t_leave = np.interp(rng.random(n_mol), desorbed_fraction, t)
released = np.searchsorted(np.sort(t_leave), t) / n_mol
removed = np.searchsorted(np.sort(t_leave + stay), t) / n_mol
stored = released - removed
pumped = cumulative_trapezoid(stored, t, initial=0) / tau0
assert np.max(abs(stored - gas / coverage0)) < 0.015
count_error = np.max(abs(stored + pumped - released))
count_error_no_storage = np.max(abs(pumped - released))
assert count_error < 0.03 and count_error_no_storage > 0.1

# Memory integral against the differential equation.
assert np.max(abs(convolve(t, rate, tau0) - gas)) < 1e-4 * gas.max()

# Order of the maxima, single pressure maximum, crossing with quasi-steady value.
table = []
for litres_per_s in (1000, 300, 100, 30):
    tau = volume / (litres_per_s * LITRE)
    for order in (1, 2):
        tt, rr, gg, _, _ = simulate(tau=tau, order=order)
        a, b = peak_time(tt, rr), peak_time(tt, gg)
        slope = CubicSpline(tt, gg).derivative()
        assert b > a and slope(a) > 0
        assert CubicSpline(tt, rr)(b, 1) < 0
        assert abs(CubicSpline(tt, gg)(b)
                   / (tau * CubicSpline(tt, rr)(b)) - 1) < 1e-4
        signs = np.sign(slope(tt))[gg > 1e-5 * gg.max()]
        assert np.count_nonzero(np.diff(signs)) == 1
        if order == 1:
            table.append((litres_per_s, tau, b - a, ramp * (b - a),
                          gg.max() * torr_per_ml))

# Cliff-edged (zero-order) rate: both maxima coincide.
k_t = prefactor * np.exp(-energy / (KB_EV * (T_start + ramp * t)))
cliff = np.where(cumulative_trapezoid(k_t, t, initial=0) < coverage0, k_t, 0)
assert abs(np.argmax(convolve(t, cliff, tau0)) - np.argmax(cliff)) <= 1

# No pumping: the pressure only rises, to the full desorbed amount.
tt, rr, gg, _, _ = simulate(tau=1e9)
assert np.min(np.diff(gg)) > -1e-8 and abs(gg[-1] / coverage0 - 1) < 1e-6
assert np.max(abs(CubicSpline(tt, gg)(tt, 1) - rr)) < 1e-3 * rr.max()

# Short-tau series for the delay.
a = energy * ramp / (KB_EV * T_rate**2)
b = ramp / T_rate
skew = (a**2 - 2 * a * b - 6 * b**2) / (a + 2 * b)
for tau in (0.1, 0.2):
    tt, rr, gg, _, _ = simulate(tau=tau)
    exact = peak_time(tt, gg) - peak_time(tt, rr)
    assert abs(exact - (tau - skew * tau**2 / 2)) < a**2 * tau**3
    assert abs(exact - tau) > 2 * abs(exact - (tau - skew * tau**2 / 2))
series_delay = tau0 - skew * tau0**2 / 2

# Area and centroid.
area_gas, area_rate = trapezoid(gas, t), trapezoid(rate, t)
centroid_delay = (trapezoid(t * gas, t) / area_gas
                  - trapezoid(t * rate, t) / area_rate)
assert abs(area_gas / (tau0 * coverage0) - 1) < 1e-4
assert abs(centroid_delay / tau0 - 1) < 1e-3


# Energies inferred from peak temperatures.
def energy_known_prefactor(T_peak):
    return brentq(lambda e: e / (KB_EV * T_peak**2) - prefactor / ramp
                  * np.exp(-e / (KB_EV * T_peak)), 0.5, 3.0)


def heating_rate_plot(T_peaks, rates):
    slope, cut = np.polyfit(1 / T_peaks, np.log(rates / T_peaks**2), 1)
    e = -slope * KB_EV
    return e, np.exp(cut) * e / KB_EV


E_rate, E_gas = energy_known_prefactor(T_rate), energy_known_prefactor(T_gas)
ramps = np.array([1.0, 2.0, 5.0, 10.0])
peaks_rate, peaks_gas = [], []
for heating in ramps:
    tt, rr, gg, _, _ = simulate(heating=heating)
    peaks_rate.append(T_start + heating * peak_time(tt, rr))
    peaks_gas.append(T_start + heating * peak_time(tt, gg))
peaks_rate, peaks_gas = np.array(peaks_rate), np.array(peaks_gas)
E_plot_rate, nu_plot_rate = heating_rate_plot(peaks_rate, ramps)
E_plot_gas, nu_plot_gas = heating_rate_plot(peaks_gas, ramps)
assert abs(E_rate - energy) < 1e-4 and abs(E_plot_rate - energy) < 2e-3
assert E_gas > energy + 0.005 and E_plot_gas < energy - 0.03
assert nu_plot_gas < prefactor / 3

# Recovery from sampled data, noise gain, wrong tau.
step = 10
ts, gs = t[::step], gas[::step]
interval = ts[1] - ts[0]
rate_sampled = np.gradient(gs, interval) + gs / tau0
sample_error = np.max(abs(rate_sampled - rate[::step])) / rate.max()
T_recovered = T_start + ramp * peak_time(ts, rate_sampled)
assert sample_error < 0.01 and abs(T_recovered - T_rate) < 0.3
noise = rng.standard_normal(200000)
noise_rate = (noise[2:] - noise[:-2]) / (2 * interval) + noise[1:-1] / tau0
noise_gain = np.sqrt(1 + tau0**2 / (2 * interval**2))
assert abs(noise_rate.std() * tau0 / noise_gain - 1) < 0.02
T_wrong_tau = T_start + ramp * peak_time(t, recover(t, gas, 1.2 * tau0))

# Neglected effects for the same example.
sample_speed = sample_area * mean_speed / 4          # sticking 1: upper limit
w = sample_speed / volume
tr, r_gross, g_re, _, _ = simulate(sample_pump=w)
r_found = recover(tr, g_re, tau0)
assert np.max(abs(r_found - (r_gross - w * g_re))) < 1e-3 * r_gross.max()
assert np.max(abs(r_found - r_gross)) > 0.01 * r_gross.max()
T_re_rate = T_start + ramp * peak_time(tr, r_gross)
T_re_found = T_start + ramp * peak_time(tr, r_found)
T_re_gas = T_start + ramp * peak_time(tr, g_re)
repulsion = 0.3
tp, r_rep, g_rep, _, _ = simulate(repulsion=repulsion)
T_rep_rate = T_start + ramp * peak_time(tp, r_rep)
T_rep_gas = T_start + ramp * peak_time(tp, g_rep)
T_signal = T_start + ramp * peak_time(t, signal)
base_ml = base_torr / torr_per_ml
tb, _, g_base, _, _ = simulate(background=base_ml / tau0)
assert np.max(abs(g_base - base_ml - gas)) < 1e-7
base_excess = trapezoid(g_base / tau0, tb) / coverage0 - 1
flight = 4 * volume / (wall_area * mean_speed)

rate_at_gas_peak = CubicSpline(t, rate)(t_gas) / rate.max()
gas_at_rate_peak = CubicSpline(t, gas)(t_rate) / gas.max()
print(f"E = {energy:.2f} eV, prefactor = {prefactor:.1e} 1/s")
print(f"initial coverage = {coverage0:.2f} ML, ramp = {ramp:.0f} K/s")
print(f"site density = {site_density*1e-4:.1e} 1/cm2")
print(f"sample area = {sample_area*1e4:.1f} cm2")
print(f"ramp from {T_start:.0f} K to {T_end:.0f} K")
print(f"V = {volume/LITRE:.0f} L, S = {speed/LITRE:.0f} L/s, tau = {tau0:.2f} s")
print(f"gas temperature = {gas_temp:.0f} K, mean speed = {mean_speed:.0f} m/s")
print(f"pressure per ML without pumping = {torr_per_ml:.3e} Torr")
print(f"simulated molecules = {n_mol}, mean stay = {stay.mean():.3f} s")
print(f"count balance error = {count_error:.4f} of total")
print(f"same without storage term = {count_error_no_storage:.3f} of total")
print(f"rate peak: t = {t_rate:.3f} s, T = {T_rate:.2f} K")
print(f"pressure peak: t = {t_gas:.3f} s, T = {T_gas:.2f} K")
print(f"delay = {delay:.3f} s = {ramp*delay:.2f} K")
print(f"a = {a:.4f} 1/s, b = {b:.5f} 1/s, R'''/R'' = {skew:.4f} 1/s")
print(f"delay from two-term series = {series_delay:.3f} s")
print(f"centroid delay = {centroid_delay:.4f} s")
print(f"maximum rate = {rate.max():.5f} ML/s")
print(f"maximum excess pressure = {gas.max()*torr_per_ml:.3e} Torr")
print(f"quasi-steady maximum = {rate.max()*tau0*torr_per_ml:.3e} Torr")
print(f"rate at pressure peak = {rate_at_gas_peak:.3f} of maximum")
print(f"pressure at rate peak = {gas_at_rate_peak:.3f} of maximum")
print(f"FWHM: rate {ramp*width(t, rate):.1f} K, pressure {ramp*width(t, gas):.1f} K")
for s_l, tau, d, dT, pmax in table:
    print(f"S={s_l} L/s: tau={tau:.3f} s, delay={d:.3f} s, {dT:.2f} K, "
          f"Pmax={pmax:.2e} Torr")
print(f"E, known prefactor: rate peak {E_rate:.4f}, pressure {E_gas:.4f} eV")
for h, p, q in zip(ramps, peaks_rate, peaks_gas):
    print(f"ramp {h:.0f} K/s: rate peak {p:.2f} K, pressure peak {q:.2f} K")
print(f"heating-rate plot, rate: {E_plot_rate:.3f} eV, {nu_plot_rate:.2e} 1/s")
print(f"heating-rate plot, pressure: {E_plot_gas:.3f} eV, {nu_plot_gas:.2e} 1/s")
print(f"sampling interval = {interval:.2f} s, noise gain = {noise_gain:.2f}")
print(f"recovered peak = {T_recovered:.2f} K, rate error = {100*sample_error:.2f} %")
print(f"recovered peak with tau 20 % too long = {T_wrong_tau:.2f} K")
print(f"sample as pump, sticking 1 = {sample_speed/LITRE:.2f} L/s")
print(f"readsorption: gross-rate peak {T_re_rate:.2f} K")
print(f"readsorption: recovered net-rate peak {T_re_found:.2f} K")
print(f"readsorption: pressure peak {T_re_gas:.2f} K")
print(f"repulsion {repulsion:.1f} eV/ML: rate peak {T_rep_rate:.2f} K")
print(f"repulsion {repulsion:.1f} eV/ML: pressure peak {T_rep_gas:.2f} K")
print(f"detector time {tau_detector:.1f} s: signal peak {T_signal:.2f} K")
print(f"base pressure = {base_torr:.1e} Torr")
print(f"amount error if base is kept = {100*base_excess:.1f} %")
print(f"wall area = {wall_area*1e4:.0f} cm2, pump opening = {opening*1e4:.2f} cm2")
print(f"wall sticking adding 10 % to S = {0.1*hit_chance:.1e}")
print(f"mean flight between wall hits = {flight*1e3:.2f} ms")
print(f"mean wall hits before pumping = {1/hit_chance:.0f}")
print("success")
```

Printed output:

```
E = 1.30 eV, prefactor = 1.0e+13 1/s
initial coverage = 0.10 ML, ramp = 10 K/s
site density = 1.5e+15 1/cm2
sample area = 0.5 cm2
ramp from 300 K to 800 K
V = 100 L, S = 100 L/s, tau = 1.00 s
gas temperature = 300 K, mean speed = 476 m/s
pressure per ML without pumping = 2.330e-07 Torr
simulated molecules = 20000, mean stay = 0.996 s
count balance error = 0.0059 of total
same without storage term = 0.215 of total
rate peak: t = 19.588 s, T = 495.88 K
pressure peak: t = 20.299 s, T = 502.99 K
delay = 0.710 s = 7.10 K
a = 0.6135 1/s, b = 0.02017 1/s, R'''/R'' = 0.5341 1/s
delay from two-term series = 0.733 s
centroid delay = 1.0000 s
maximum rate = 0.02396 ML/s
maximum excess pressure = 4.975e-09 Torr
quasi-steady maximum = 5.584e-09 Torr
rate at pressure peak = 0.891 of maximum
pressure at rate peak = 0.923 of maximum
FWHM: rate 38.2 K, pressure 41.7 K
S=1000 L/s: tau=0.100 s, delay=0.097 s, 0.97 K, Pmax=5.57e-10 Torr
S=300 L/s: tau=0.333 s, delay=0.298 s, 2.98 K, Pmax=1.83e-09 Torr
S=100 L/s: tau=1.000 s, delay=0.710 s, 7.10 K, Pmax=4.98e-09 Torr
S=30 L/s: tau=3.333 s, delay=1.380 s, 13.80 K, Pmax=1.13e-08 Torr
E, known prefactor: rate peak 1.3000, pressure 1.3192 eV
ramp 1 K/s: rate peak 462.94 K, pressure peak 463.90 K
ramp 2 K/s: rate peak 472.40 K, pressure peak 474.26 K
ramp 5 K/s: rate peak 485.50 K, pressure peak 489.68 K
ramp 10 K/s: rate peak 495.88 K, pressure peak 502.99 K
heating-rate plot, rate: 1.300 eV, 1.00e+13 1/s
heating-rate plot, pressure: 1.101 eV, 5.59e+10 1/s
sampling interval = 0.10 s, noise gain = 7.14
recovered peak = 495.88 K, rate error = 0.06 %
recovered peak with tau 20 % too long = 495.07 K
sample as pump, sticking 1 = 5.95 L/s
readsorption: gross-rate peak 496.62 K
readsorption: recovered net-rate peak 496.36 K
readsorption: pressure peak 503.50 K
repulsion 0.3 eV/ML: rate peak 487.25 K
repulsion 0.3 eV/ML: pressure peak 495.22 K
detector time 0.1 s: signal peak 503.97 K
base pressure = 1.0e-10 Torr
amount error if base is kept = 21.5 %
wall area = 10419 cm2, pump opening = 8.40 cm2
wall sticking adding 10 % to S = 8.1e-05
mean flight between wall hits = 0.81 ms
mean wall hits before pumping = 1240
success
```
